# Appendix A. Effective Hamiltonian for quasi-degenerate levels

## A.1 Premises and conventions

We set $\hbar=c=1$; $m$ is the electron mass and $\alpha$ the fine-structure constant. In the Furry picture a fixed point nucleus of charge number $Z$ defines the orbitals,

$$\left(\boldsymbol\alpha\cdot\mathbf p+\beta m-\frac{\alpha Z}{r}\right)\psi_a=\varepsilon_a\psi_a ,$$

and the coupling to the quantised radiation field is the perturbation. The full Hamiltonian $\mathcal H$ is ultraviolet-regularised, and its vacuum $|\Omega\rangle$ has zero energy. The photon is given a mass $\mu$ as a regulator. In the Feynman gauge, the exchange of a photon of frequency $\omega$ between two electrons is described by

$$I(\omega)=\alpha\,(1-\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2)\,\frac{\exp\left(-r_{12}\sqrt{\mu^2-\omega^2-i0}\right)}{r_{12}},\tag{A1}$$

where the root has a positive real part.

The model space is spanned by $d$ orthonormal $N$-electron states with the same angular momentum, projection and parity. State $i$ is created by an operator $A_i^\dagger$, a combination of products of $N$ creation operators of bound orbitals. All products in $A_i^\dagger$ have the same sum $E_i^{(0)}$ of orbital energies. Different $E_i^{(0)}$ may coincide or differ. We make three assumptions.

1. A counterclockwise contour $\Gamma$ encloses all the $E_i^{(0)}$ and the $d$ levels $E_n$ of $\mathcal H$ into which the model states develop. These levels are stable, with real energies and orthonormal states $|n\rangle$. All other states of the same symmetry lie outside $\Gamma$.
2. The photon mass satisfies $\mu>\operatorname{Re}E-E_i^{(0)}+|\varepsilon_a-\varepsilon_b|$ for every $E$ on or inside $\Gamma$, every $i$, and all orbitals $a,b$ occupied in the model states. The continuation to $\mu=0$ is made at the end.
3. The $d$ column vectors $\varphi_n$ with components $(\varphi_n)_i=\langle\Omega|A_i|n\rangle$ are linearly independent.

## A.2 The Green function and its contour integrals

With $A_i(t)$ in the Heisenberg picture, define the two-time Green function in the model space and its Fourier transform,

$$G_{ik}(t)=-i\theta(t)\langle\Omega|A_i(t)A_k^\dagger(0)|\Omega\rangle,\qquad g(E)=\int dt\,e^{iEt}\,G(t),$$

for $\operatorname{Im}E>0$. Insert a complete set of eigenstates of $\mathcal H$ between the two operators. A state of energy $\mathcal E$ contributes the phase $e^{-i\mathcal Et}$, and

$$-i\int_0^\infty d\tau\,e^{i(E-\mathcal E)\tau}=\frac1{E-\mathcal E}.\tag{A2}$$

After continuation in $E$ this gives

$$g(E)=\sum_{n=1}^d\frac{\varphi_n\varphi_n^\dagger}{E-E_n}+g_{\rm reg}(E).\tag{A3}$$

States of another symmetry have no overlap with $A_k^\dagger|\Omega\rangle$, so by premise 1 the remainder $g_{\rm reg}$ is analytic inside $\Gamma$. Now define

$$P=\frac1{2\pi i}\oint_\Gamma dE\,g(E),\qquad K=\frac1{2\pi i}\oint_\Gamma dE\,E\,g(E).\tag{A4}$$

Let $\Phi$ be the square matrix with columns $\varphi_n$, and let $\Lambda=\operatorname{diag}(E_1,\dots,E_d)$. The residue theorem gives

$$P=\sum_n\varphi_n\varphi_n^\dagger=\Phi\Phi^\dagger,\qquad K=\sum_nE_n\varphi_n\varphi_n^\dagger=\Phi\Lambda\Phi^\dagger .$$

## A.3 The Hermitian effective Hamiltonian

By premise 3, $\Phi$ is invertible. Hence $v^\dagger Pv=\|\Phi^\dagger v\|^2>0$ for every $v\neq0$, and $P$ has a unique positive Hermitian inverse square root. The matrix $U=P^{-1/2}\Phi$ satisfies

$$UU^\dagger=P^{-1/2}PP^{-1/2}=1,$$

and, being square, it is unitary. Therefore

$$\boxed{H\equiv P^{-1/2}KP^{-1/2}=U\Lambda U^\dagger.}\tag{A5}$$

Since $\Lambda$ is real, $H$ is Hermitian. Its eigenvalues are the exact energies $E_n$, because no expansion has been made, and its orthonormal eigenvectors are the columns $P^{-1/2}\varphi_n$ of $U$. The levels thus follow from $\det(H-E)=0$.

## A.4 Expansion to first order

Expand in $\alpha$ at fixed $\alpha Z$. Without interaction $g^{(0)}_{ik}=\delta_{ik}/(E-E_i^{(0)})$, so that

$$P^{(0)}=1,\qquad H^{(0)}_{ik}=K^{(0)}_{ik}=E_i^{(0)}\delta_{ik}.$$

As $\det P=|\det\Phi|^2$, premise 3 holds by continuity at sufficiently weak coupling. Inserting $P^{-1/2}=1-\tfrac12P^{(1)}+O(\alpha^2)$ in (A5) gives

$$H^{(1)}=K^{(1)}-\tfrac12P^{(1)}K^{(0)}-\tfrac12K^{(0)}P^{(1)},$$

or, with (A4),

$$H^{(1)}_{ik}=\frac1{2\pi i}\oint_\Gamma dE\left[E-\frac{E_i^{(0)}+E_k^{(0)}}2\right]g^{(1)}_{ik}(E).\tag{A6}$$

This is linear in $g^{(1)}$, so self-energy, vacuum polarisation and one-photon exchange contribute separately. Suppose a contribution has the form

$$g^{(1)}_{ik}(E)=\frac{F(E)}{(E-E_i^{(0)})(E-E_k^{(0)})},\tag{A7}$$

with $F$ analytic on and inside $\Gamma$. The bracket in (A6) is half the sum of the two factors in this denominator. The integrand is therefore $\tfrac12F(E)\,[(E-E_i^{(0)})^{-1}+(E-E_k^{(0)})^{-1}]$, and Cauchy's formula yields

$$H^{(1)}_{ik}=\tfrac12\left[F(E_i^{(0)})+F(E_k^{(0)})\right].\tag{A8}$$

This holds for equal and for unequal unperturbed energies. No denominator $E_i^{(0)}-E_k^{(0)}$ appears.

## A.5 One-photon exchange

**The photon line.** Use the Fourier representation of the Yukawa function,

$$\frac{e^{-\kappa r}}r=\frac2{\pi r}\int_0^\infty dq\,\frac{q\sin qr}{q^2+\kappa^2},$$

with $\kappa^2=\mu^2-\omega^2-i0$, and change to the photon energy $\lambda=\sqrt{q^2+\mu^2}$. Since $q\,dq=\lambda\,d\lambda$, partial fractions turn (A1) into

$$I(\omega)=S(\omega)+S(-\omega),\qquad S(\omega)=\int_\mu^\infty\frac{\rho(\lambda)\,d\lambda}{\omega-\lambda+i0},\tag{A9}$$

$$\rho(\lambda)=-\alpha\,(1-\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2)\,\frac{\sin qr_{12}}{\pi r_{12}} .$$

The function $S$ is analytic for $\operatorname{Re}\omega<\mu$. Closing the frequency contour below for $\tau>0$ and above for $\tau<0$ gives

$$\tilde I(\tau)=\int\frac{d\omega}{2\pi}\,e^{-i\omega\tau}I(\omega)=-i\int_\mu^\infty d\lambda\,\rho(\lambda)\,e^{-i\lambda|\tau|}.$$

**The diagram.** By Wick's theorem, an electron line in orbital $a$ running from $t'$ to $t$ contributes $\theta(t-t')e^{-i\varepsilon_a(t-t')}$. The photon line with its vertices at $t_1$ and $t_2$ contributes $-i\tilde I(t_1-t_2)$. Consider the contraction in which two electrons pass from orbitals $k_1,k_2$ to $i_1,i_2$, while spectators of total energy $E_{\rm sp}$ keep their orbitals. Put

$$\Delta_1=\varepsilon_{i_1}-\varepsilon_{k_1},\qquad\Delta_2=\varepsilon_{i_2}-\varepsilon_{k_2},\qquad\Delta_1+\Delta_2=E_i^{(0)}-E_k^{(0)}.$$

The step functions confine both vertices to the interval from $0$ to $t$, so for $t>0$

$$\begin{aligned}G^{(1)}(t)={}&(-i)^3e^{-iE_{\rm sp}t}\int_\mu^\infty d\lambda\,\langle i_1i_2|\rho(\lambda)|k_1k_2\rangle\int_0^tdt_1\int_0^tdt_2\\&\times e^{-i\varepsilon_{i_1}(t-t_1)-i\varepsilon_{i_2}(t-t_2)}\,e^{-i\lambda|t_1-t_2|}\,e^{-i\varepsilon_{k_1}t_1-i\varepsilon_{k_2}t_2}.\end{aligned}$$

The vertices divide the time into three intervals. For $t_1<t_2$ the phase evolves in them with the energies

$$E_k^{(0)},\qquad E_{\rm sp}+\varepsilon_{i_1}+\varepsilon_{k_2}+\lambda=E_i^{(0)}-\Delta_2+\lambda,\qquad E_i^{(0)}.$$

For $t_2<t_1$ the middle energy is $E_i^{(0)}-\Delta_1+\lambda$. In the Fourier transform the three interval lengths run independently from $0$ to $\infty$. Each absorbs one factor $-i$ and gives one denominator by (A2). The sum of the two orderings has the form (A7), with

$$F(E)=\langle i_1i_2|\,S(E-E_i^{(0)}+\Delta_1)+S(E-E_i^{(0)}+\Delta_2)\,|k_1k_2\rangle .$$

Premise 2 makes this function analytic on and inside $\Gamma$, so (A8) applies.

**The matrix element.** At $E=E_i^{(0)}$ the arguments of $S$ are $\Delta_1$ and $\Delta_2$. At $E=E_k^{(0)}$ they are $-\Delta_2$ and $-\Delta_1$. By (A9) the four terms combine into $I(\Delta_1)+I(\Delta_2)$, and the contraction contributes to $H^{(1)}$ the element

$$\boxed{V_{i_1i_2,k_1k_2}=\tfrac12\,\langle i_1i_2|\,I(\varepsilon_{i_1}-\varepsilon_{k_1})+I(\varepsilon_{i_2}-\varepsilon_{k_2})\,|k_1k_2\rangle .}\tag{A10}$$

The level separation has not been used as an expansion parameter: at first order in $\alpha$, (A10) holds for any separation allowed by the premises. For degenerate states $\Delta_2=-\Delta_1$, and since $I$ is even, the operator in (A10) reduces to $I(\Delta_1)$.

Summing all contractions with their fermionic signs makes $V$ a two-body operator acting on every electron pair. Between two-electron determinants its element is $V_{i_1i_2,k_1k_2}-V_{i_2i_1,k_1k_2}$. Interchanging initial and final orbitals reverses both frequencies. As $I(\omega)$ is even, and Hermitian for $|\omega|<\mu$, $V$ is Hermitian, in agreement with (A5).

**Massless photons.** On continuation to $\mu=0$ the exponential in (A1) becomes $e^{i|\omega|r_{12}}$. Its sine part gives an anti-Hermitian matrix. It comes from the pole at $\lambda=|\omega|$ in (A9), that is, from the real photons excluded by premise 2. For massless photons we define the energy matrix as the Hermitian part, which is (A10) with

$$I(\omega)\to\alpha\,(1-\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2)\,\frac{\cos\omega r_{12}}{r_{12}}.\tag{A11}$$

## A.6 Illustration: the even $J=0$ levels of Mo$^{38+}$

Take $Z$ = 42 and a closed $1s^2$ core. Two electrons in the second shell form three even states with $J=0$, which we number in the order $2s^2$, $2p_{1/2}^2$, $2p_{3/2}^2$. We define a model that keeps the Dirac energies in $H^{(0)}$ and, as its whole interaction, one-photon exchange at leading order in $\alpha Z$. The numbers below belong to this model.

The Dirac energies are

$$\varepsilon_{2s}=\varepsilon_{2p_{1/2}}=m\sqrt{\frac{1+\sqrt{1-(\alpha Z)^2}}2},\qquad\varepsilon_{2p_{3/2}}=m\sqrt{1-\frac{(\alpha Z)^2}4}.$$

They differ by $\delta$ = 149.7 eV. Both frequencies in (A10) vanish for the coupling of states 1 and 2, and both have magnitude $\delta$ for the couplings to state 3.

Radii are of order $1/(m\alpha Z)$, frequencies at most of order $m(\alpha Z)^2$, and small Dirac components of relative order $\alpha Z$. The cosine and the term $\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2$ in (A11) therefore enter at relative order $(\alpha Z)^2$. At leading order $V=\alpha/r_{12}$, taken between Schrödinger orbitals. With $x=m\alpha Zr$, their reduced radial functions are

$$u_{1s}=2xe^{-x},\qquad u_{2s}=\frac{x(2-x)e^{-x/2}}{\sqrt8},\qquad u_{2p}=\frac{x^2e^{-x/2}}{\sqrt{24}}.$$

In units of $ZE_{\rm h}$, where $E_{\rm h}=m\alpha^2$, the radial integrals are

$$D_a=\iint\frac{u_a^2(x)\,u_{1s}^2(y)}{x_>}\,dx\,dy,\qquad R^L_{a,b}=\iint u_a(x)u_b(x)\,\frac{x_<^L}{x_>^{L+1}}\,u_a(y)u_b(y)\,dx\,dy,$$

where $x_<$ and $x_>$ are the smaller and the larger of $x$ and $y$.

| Integral | Value | Integral | Value |
|---|---|---|---|
| $D_{2s}$ | 0.2099 | $R^0_{2s,2s}$ | 0.1504 |
| $D_{2p}$ | 0.2428 | $R^0_{2p,2p}$ | 0.1816 |
| $R^0_{1s,2s}$ | 0.02195 | $R^1_{2s,2p}$ | 0.08789 |
| $R^1_{1s,2p}$ | 0.05121 | $R^2_{2p,2p}$ | 0.08789 |

The multipole expansion of $1/r_{12}$ and the Wigner–Eckart theorem give the exchange integral of subshells $a$ and $b$, averaged over both projections, in terms of a $3j$ symbol:

$$X_{ab}=\sum_{L}\begin{pmatrix}j_a&L&j_b\\ \tfrac12&0&-\tfrac12\end{pmatrix}^2R^L_{a,b},\qquad l_a+L+l_b\ \text{even}.$$

The core–core interaction is the same in all three states. The core–valence interaction conserves the $j$ and parity of the valence electron and is therefore diagonal. It adds $w_a=2D_a-2X_{1s,a}$ per valence electron:

$$w_{2s}=2D_{2s}-R^0_{1s,2s},\qquad w_{2p}=2D_{2p}-\tfrac13R^1_{1s,2p}.$$

We fix the phases by writing each $J=0$ pair as $(2j_a+1)^{-1/2}\sum_\nu\psi_{a\nu}(1)\,(T\psi_{a\nu})(2)$, where $\nu$ is the projection and $T$ is time reversal. Because $(T\psi_a)^\dagger(T\psi_b)=\psi_b^\dagger\psi_a$, the element between two such pairs is a sum of exchange integrals, equal to $\sqrt{(2j_a+1)(2j_b+1)}\,X_{ab}$. Up to a multiple of the unit matrix, $H=\operatorname{diag}(0,0,2\delta)+ZE_{\rm h}W$, with

$$W=\begin{pmatrix}2w_{2s}+R^0_{2s,2s}&\tfrac13R^1_{2s,2p}&\tfrac{\sqrt2}3R^1_{2s,2p}\\ \tfrac13R^1_{2s,2p}&2w_{2p}+R^0_{2p,2p}&\tfrac{\sqrt2}5R^2_{2p,2p}\\ \tfrac{\sqrt2}3R^1_{2s,2p}&\tfrac{\sqrt2}5R^2_{2p,2p}&2w_{2p}+R^0_{2p,2p}+\tfrac15R^2_{2p,2p}\end{pmatrix}.$$

With $ZE_{\rm h}$ = 1142.9 eV and energies measured from $H_{11}$,

$$H-H_{11}\mathbb 1=\begin{pmatrix}0& 33.5 & 47.4 \\ 33.5 & 197.4 & 28.4 \\ 47.4 & 28.4 & 516.9 \end{pmatrix}\ \text{eV}.$$

Diagonalisation gives the levels and the weights of the model states, defined as the squared components of the eigenvectors of $H$.

| Level $n$ | $E_n-H_{11}$ (eV) | $2s^2$ | $2p_{1/2}^2$ | $2p_{3/2}^2$ |
|---|---|---|---|---|
| 1 | -8.9 | 0.971 | 0.022 | 0.007 |
| 2 | 199.0 | 0.020 | 0.969 | 0.012 |
| 3 | 524.2 | 0.009 | 0.009 | 0.982 |

The off-diagonal photon exchange lowers the lowest level by 8.9 eV from its diagonal value and gives it a total $2p^2$ weight of 2.9 percent.